# Auxiliary-Current FDTD for a Drude Semiconductor Slab

A silicon membrane half a micrometre thick, doped so heavily that it holds \(10^{20}\) electrons per cubic centimetre, behaves like a metal towards long infrared waves and like a dielectric towards shorter ones. A short pulse contains both. How much of each frequency is reflected, transmitted and absorbed can be found by stepping Maxwell's equations in time, provided the time stepper knows how the electrons respond. The simplest way of telling it fails, and the failure shows what the scheme must contain.

## The electrons and their permittivity

Take normal incidence along \(z\), with \(E\) along \(x\) and \(H\) along \(y\), and vacuum on both sides. The electrons have density \(N\), optical mass \(m\) and scattering rate \(\gamma\), so \(m\dot v=-eE-m\gamma v\). With \(J=-Nev\),

\[
\frac{dJ}{dt}+\gamma J=\varepsilon_0\omega_p^2E,\qquad \omega_p^2=\frac{Ne^2}{\varepsilon_0 m}.
\]

The response is assumed linear, local and non-magnetic. Bound electrons enter through a constant \(\varepsilon_\infty\):

\[
\varepsilon_0\varepsilon_\infty\partial_tE=-\partial_zH-J,\qquad \mu_0\partial_tH=-\partial_zE .
\]

For fields varying as \(e^{-i\omega t}\), \(J=\varepsilon_0\omega_p^2E/(\gamma-i\omega)\). Moving \(J\) to the left of Ampère's law gives \(-i\omega\varepsilon_0\varepsilon E=-\partial_zH\), with

\[
\varepsilon=\varepsilon_\infty+\frac{i\omega_p^2}{\omega(\gamma-i\omega)}
=\varepsilon_\infty-\frac{\omega_p^2}{\omega(\omega+i\gamma)} .
\]

Its real part, \(\varepsilon_\infty-\omega_p^2/(\omega^2+\gamma^2)\), vanishes at \(\omega^2=\omega_p^2/\varepsilon_\infty-\gamma^2\).

For the membrane take \(\varepsilon_\infty=11.7\), mobility \(\mu=100\) cm²/Vs, and longitudinal and transverse masses 0.92 and 0.19 \(m_0\). Equal filling of silicon's six valleys makes the optical response isotropic, with \(m/m_0=3/(1/0.92+2/0.19)=0.258\). Then \(\hbar\omega_p=0.731\) eV and \(1/\gamma=\mu m/e=14.7\) fs, or \(\hbar\gamma=0.0448\) eV. The real part changes sign at \(\sqrt{0.2136^2-0.0448^2}=0.209\) eV, where \(0.2136\) eV is \(\hbar\omega_p/\sqrt{\varepsilon_\infty}\).

## What goes wrong with a fixed permittivity

The naive scheme evaluates \(\varepsilon=\varepsilon'+i\varepsilon''\) at one frequency \(\omega_0\) and gives the time stepper a constant permittivity \(\varepsilon'\) and a conductivity \(\varepsilon_0\omega_0\varepsilon''\). A disturbance \(e^{st+iKz}\) then obeys

\[
\varepsilon's^2+\omega_0\varepsilon''s+c^2K^2=0 .
\]

At 0.10 eV, \(\varepsilon'=-32.7\). The product of the roots, \(c^2K^2/\varepsilon'\), is negative, so one root is real and positive and the field grows. Written as \(|\varepsilon'|s^2=\omega_0\varepsilon''s+c^2K^2\), the equation shows that this root is at least \(cK/\sqrt{|\varepsilon'|}\): the loss term speeds the growth. On a grid the largest \(K\) is \(2/\Delta z\), so refinement makes matters worse. With 20 nm cells and continuous time, the growth time is at most \(\sqrt{32.7}\,\Delta z/2c\approx0.19\) fs.

The error is physical. A negative \(\varepsilon'\) describes electrons that have already settled into steady oscillation at \(\omega_0\). Their inertia, which limits any sudden response, has been removed. The cure is to keep the current as a variable with its own equation of motion, which also covers all frequencies of the pulse in one run.

## Where the current belongs in time

Put \(E\) at nodes \(k\) and times \(n\Delta t\), and \(H\) half a cell and half a step away. Ampère's law between \(n\) and \(n+1\) is centred at \(n+\tfrac12\), so \(J\) is needed there, at the \(E\) node. The current equation is then centred at \(n\), where \(E\) is known:

\[
\frac{J^{n+1/2}-J^{n-1/2}}{\Delta t}+\gamma\,\frac{J^{n+1/2}+J^{n-1/2}}{2}=\varepsilon_0\omega_p^2E^n .
\]

The average in the damping term matters. Had the old value \(\gamma J^{n-1/2}\) been used, the harmonic equation would contain \(\gamma e^{i\omega\Delta t/2}\approx\gamma+i\gamma\omega\Delta t/2\) instead of \(\gamma\). Added to \(-i\omega\), this multiplies the inertial term by \(1-\gamma\Delta t/2\), an error of first order in \(\Delta t\). The average has no first-order term. For the membrane below \(\gamma\Delta t/2\approx0.002\) with 20 nm cells, no larger than the other grid errors, so the gain shows only on refinement.

Let \(h=Z_0H\), with \(Z_0=\sqrt{\mu_0/\varepsilon_0}\), \(j=J\Delta t/\varepsilon_0\) and \(S=c\Delta t/\Delta z\). Multiplying the current equation by \(\Delta t^2/\varepsilon_0\) and solving for the new current gives the second line below; the others follow from Faraday's and Ampère's laws because \(1/(\varepsilon_0Z_0)=Z_0/\mu_0=c\). In order of execution,

\[
\begin{aligned}
h_{k+1/2}&\leftarrow h_{k+1/2}-S(E_{k+1}-E_k),\\
j_k&\leftarrow a j_k+bE_k,\\
E_k&\leftarrow E_k-\frac{S(h_{k+1/2}-h_{k-1/2})+j_k}{\varepsilon_\infty},
\end{aligned}
\]
\[
a=\frac{1-\gamma\Delta t/2}{1+\gamma\Delta t/2},\qquad b=\frac{\omega_p^2\Delta t^2}{1+\gamma\Delta t/2}.
\]

In vacuum \(j=0\) and \(\varepsilon_\infty\) is replaced by 1.

For a harmonic field a centred difference gives \(-iW\) and a centred average gives \(C\), where

\[
W=\frac{2}{\Delta t}\sin\frac{\omega\Delta t}{2},\qquad C=\cos\frac{\omega\Delta t}{2}.
\]

Hence \(J=\varepsilon_0\omega_p^2E/(\gamma C-iW)\), and the same algebra as before gives the permittivity that the grid actually has:

\[
\varepsilon_g=\varepsilon_\infty-\frac{\omega_p^2}{W(W+i\gamma C)} .
\]

Since \(W\) and \(C\) are even in \(\Delta t\), \(\varepsilon_g-\varepsilon\) begins at order \(\Delta t^2\).

## How large a time step is allowed

Let a mode be multiplied by \(z\) in each step (in this section \(z\) is not the coordinate). Define

\[
D=\frac{z^{1/2}-z^{-1/2}}{\Delta t},\quad A=\frac{z^{1/2}+z^{-1/2}}2,\quad s=\frac DA=\frac2{\Delta t}\,\frac{z-1}{z+1}.
\]

Then \(|z|<1\) is equivalent to \(\mathrm{Re}\,s<0\). Applying \(D\) to Ampère's law and eliminating \(H\) gives, in a uniform medium,

\[
\varepsilon_\infty D^2+\omega_p^2\frac{D}{D+\gamma A}+c^2K^2=0,\qquad K=\frac2{\Delta z}\sin\frac{k\Delta z}2,
\]

where \(k\) is here the wavenumber. From the definitions, \(A^2-\Delta t^2D^2/4=1\). With \(q=\Delta t^2/4\) this means \(D^2=s^2/(1-qs^2)\). Multiply by \((1-qs^2)(s+\gamma)\), and write \(B=c^2K^2\) and \(P=\omega_p^2+B\):

\[
(\varepsilon_\infty-qP)s^3+\gamma(\varepsilon_\infty-qB)s^2+Ps+\gamma B=0 .
\]

The Routh conditions for roots in the left half-plane are positive coefficients and a positive difference between the product of the two middle coefficients and that of the outer two. The difference is

\[
\gamma\big[(\varepsilon_\infty-qB)P-(\varepsilon_\infty-qP)B\big]=\gamma\varepsilon_\infty(P-B)=\gamma\varepsilon_\infty\omega_p^2>0 .
\]

What remains is \(qP<\varepsilon_\infty\), which also makes the second coefficient positive. At the largest \(K\),

\[
\Delta t^2\left(\omega_p^2+\frac{4c^2}{\Delta z^2}\right)<4\varepsilon_\infty ,
\]

whatever the value of \(\gamma>0\). At \(K=0\) there is also a root \(s=0\), a uniform static magnetic field, which does not grow.

For a layered closed grid, multiply the mode equation at each node by \(E_k^*\) and sum. The same cubic results, with \(\varepsilon_\infty\), \(\omega_p^2\) and \(K^2\) replaced by averages weighted with \(|E_k|^2\). Since \(|E_{k+1}-E_k|^2\le2|E_{k+1}|^2+2|E_k|^2\), the averaged \(K^2\) cannot exceed \(4/\Delta z^2\). If the bound holds at every node and \(\gamma\) is common, no mode grows; one confined to vacuum may persist undamped.

The eigenvalues of the update were tested on a periodic grid of 16 nodes with \(\varepsilon_\infty=2\), \(\omega_p=1.5\,c/\Delta z\) and \(\gamma=0.1\), 0.5 and 2 in units of \(c/\Delta z\). The bound is \(2\sqrt2/\sqrt{1.5^2+4}=1.131\) in units of \(\Delta z/c\). At 0.999 of it the largest \(|z|\) is 1.000000; at 1.001 of it every case is unstable, with \(|z|\) at least 1.0097.

For the silicon slab with 20 nm cells the limit is 0.228 fs. Vacuum allows \(\Delta z/c=0.0667\) fs, so vacuum sets the step.

## Open ends without artificial reflection

Choose \(S=1\). Subtracting two successive \(E\) updates in vacuum and inserting the \(h\) update gives

\[
E_k^{n+1}+E_k^{n-1}=E_{k+1}^n+E_{k-1}^n ,
\]

which any \(f(n-k)+g(n+k)\) satisfies: vacuum has no grid dispersion. Let \(u\) be the reflected field to the left of the slab and \(w_k^n=u_k^{n+1}-u_{k+1}^n\). The vacuum equation gives \(w_k^n=u_{k-1}^n-u_k^{n-1}=w_{k-1}^{n-1}\). Followed back to an initial state without reflected field, \(w=0\), so \(u_0^{n+1}=u_1^n\).

If the incident pulse is \(g^n\) at node 0, it is \(g^{n-1}\) at node 1. The left end is therefore updated by

\[
E_0^{n+1}=g^{n+1}+E_1^n-g^{n-1},
\]

which injects the pulse and absorbs the reflection. At the last node \(M\), \(E_M^{n+1}=E_{M-1}^n\). Two vacuum nodes on each side suffice.

With \(S=1\) vacuum sits at equality in the stability bound, and the ends are open, so the closed-grid proof does not cover this run. A test on the late field covers the frequencies that the pulse excites: in the last twentieth of a 900 fs run the outgoing fields stay below \(10^{-13}\) of the pulse peak on all grids used. For scale, a uniform bulk oscillation obeys \(s^2+\gamma s+\omega_p^2/\varepsilon_\infty=0\) and decays at the rate \(\gamma/2\), in about 29 fs. Modes near the grid cutoff of the slab, which the pulse hardly excites, decay far more slowly (about 2 ps with 20 nm cells, longer on finer grids), so the late field says little about them; the eigenvalues of the open-end update on the 20, 10 and 5 nm grids show that none of them grows.

## Where the slab begins and ends

Each \(E\) node represents the cell reaching half a spacing to either side. A slab of \(N_s\) nodes therefore has thickness \(d=N_s\Delta z\), with its faces at \(H\) nodes. At a face \(H\) is continuous but its slope jumps. Integrating \(H\) between the adjoining \(E\) nodes gives

\[
\int H\,dz=H_f\Delta z+\frac{\Delta z^2}{8}\left(H'_+-H'_-\right)+\dots,
\]

where \(H_f\) is the value at the face. The scheme keeps the first term. The error is of order \(\Delta z^2\) and occurs once per face, so second-order accuracy survives. Counting intervals between nodes, \(d=(N_s-1)\Delta z\), would misstate the thickness by a whole cell, a first-order error.

## Two answers to compare with

The first is the solution of the grid equations themselves. With \(\Delta z=c\Delta t\) and \(\varepsilon_k\) equal to \(\varepsilon_g\) in the slab and 1 outside, the harmonic equations reduce to

\[
E_{k-1}=(2-W^2\Delta t^2\varepsilon_k)E_k-E_{k+1}.
\]

Write \(\phi=\omega\Delta t\). In vacuum the bracket is \(2-4\sin^2(\phi/2)=2\cos\phi\), and the solutions are \(e^{\pm ik\phi}\). Start with \(e^{ik\phi}\) at the last two nodes and march back to nodes 0 and 1, where \(E_k=\alpha e^{ik\phi}+\beta e^{-ik\phi}\). Then

\[
\alpha=\frac{E_1-E_0e^{-i\phi}}{2i\sin\phi},\quad \beta=E_0-\alpha,\quad r=\frac\beta\alpha,\quad t=\frac1\alpha .
\]

This also yields an energy law. Multiply the recursion by \(E_k^*\) and take imaginary parts. With \(F_k=\mathrm{Im}(E_k^*E_{k+1})\),

\[
F_k-F_{k-1}=-W^2\Delta t^2\,\mathrm{Im}\,\varepsilon_k\,|E_k|^2 .
\]

For unit incident amplitude \(F=(1-R)\sin\phi\) on the left and \(T\sin\phi\) on the right, where \(R=|r|^2\) and \(T=|t|^2\). In the slab \(W^2\,\mathrm{Im}\,\varepsilon_g=\omega_p^2\gamma WC/(W^2+\gamma^2C^2)\), and \(WC\Delta t=\sin\phi\). Summing over nodes and using \(|J|^2=\varepsilon_0^2\omega_p^4|E|^2/(W^2+\gamma^2C^2)\),

\[
1-R-T=\frac{\gamma\Delta t}{\varepsilon_0^2\omega_p^2}\sum_k|J_k|^2\ge0 .
\]

The grid slab cannot create energy. Parseval's theorem carries the law over to a pulse.

The second answer is the continuum one. Let \(n=\sqrt\varepsilon\) and \(\delta=n\omega d/c\). Maxwell's equations link the front and back faces by

\[
\begin{pmatrix}E\\h\end{pmatrix}_{\!front}=
\begin{pmatrix}\cos\delta&-\frac in\sin\delta\\-in\sin\delta&\cos\delta\end{pmatrix}
\begin{pmatrix}E\\h\end{pmatrix}_{\!back}.
\]

At the back \(E=h=t\); at the front \(E=1+r\) and \(h=1-r\). Adding and subtracting the two rows gives

\[
t=\frac{2}{2\cos\delta-i(n+1/n)\sin\delta},\qquad
r=\frac{i(n-1/n)\sin\delta}{2\cos\delta-i(n+1/n)\sin\delta}.
\]

Direct integration of Maxwell's equations through the slab at 0.10, 0.21 and 0.50 eV agrees with these amplitudes to within \(10^{-7}\).

Two limits show the content. For a thin, strongly conducting film, \(|\delta|\ll1\) and \(\varepsilon\approx i\sigma/\varepsilon_0\omega\), so \(t\approx1/(1+Z_0\sigma d/2)\): the film acts as a sheet resistor. For an opaque slab, \(\mathrm{Im}\,\delta\gg1\), \(\sin\delta\approx i\cos\delta\) and \(r\to(1-n)/(1+n)\), the reflection of one face.

Time-domain amplitudes are Fourier sums of the outgoing fields divided by that of the pulse. Relative to node 0, the front face lies at \(1.5\Delta z\), so the continuum amplitudes to compare with are \(r\,e^{3i\omega\Delta z/c}\) and \(t\,e^{-i\omega d/c}\).

## The membrane

The pulse is centred at 0.30 eV with a Gaussian spectral amplitude of standard deviation 0.08 eV. Spectra are taken at 41 energies from 0.10 to 0.50 eV. The errors below are absolute, the largest over these energies, relative to the continuum result.

| \(\Delta z\) (nm) | error in \(r\) or \(t\) | error in \(R\) or \(T\) |
|---|---|---|
| 20 | 3.7×10⁻³ | 3.3×10⁻³ |
| 10 | 9.2×10⁻⁴ | 8.2×10⁻⁴ |
| 5 | 2.3×10⁻⁴ | 2.0×10⁻⁴ |
| 2.5 | 5.8×10⁻⁵ | 5.1×10⁻⁵ |

Each halving divides the amplitude error by four; the observed orders are 2.00. The lattice solution is matched to about \(2\times10^{-12}\) or better on every grid, so the remaining difference from the continuum is discretization error. On the finest grid the wrong thickness rule would give an error of 0.013 in \(R\) or \(T\), some 250 times larger.

The size of the error can be estimated. Neglecting loss and the small change of \(\varepsilon_g\), the slab wavenumber is too large by the fraction \((n^2-1)\phi^2/24\). With \(\hbar c=197.3\) eV nm, at 0.50 eV and 20 nm \(\phi=0.50\times20/197.3=0.051\) and \(n^2\approx9.6\), so the fraction is \(9\times10^{-4}\). Multiplied by \(\delta\approx3.9\), it gives a phase error of \(3.6\times10^{-3}\), comparable with the table; the faces add a contribution of the same order in \(\Delta z\).

On the finest grid the pulse loses 22.3% of its energy. As fractions of the pulse energy, this loss and the summed Joule heat agree to all eight printed decimals.

| energy (eV) | Re ε | \(R\) | \(T\) | absorbed |
|---|---|---|---|---|
| 0.10 | −32.7 | 0.797 | 0.017 | 0.187 |
| 0.20 | −1.0 | 0.232 | 0.272 | 0.496 |
| 0.30 | 5.9 | 0.415 | 0.425 | 0.160 |
| 0.40 | 8.4 | 0.057 | 0.781 | 0.162 |
| 0.50 | 9.6 | 0.454 | 0.475 | 0.071 |

At 0.10 eV the slab is nearly a mirror. There \(n\approx1.67+5.96i\), and the one-face formula gives \(R\approx0.84\); the slab's 0.80 differs because \(\mathrm{Im}\,\delta\approx1.5\) is not yet large. Of the tabulated energies, 0.20 eV, close to the sign change of the real part, has the largest absorption. The lowest reflection on the full energy list is 0.005 at 0.42 eV. There \(n\approx2.95\) and \(\delta\approx2.95\times0.42\times500/197.3=3.14\): the slab is half a wavelength thick, \(\sin\delta\) is nearly zero, and loss keeps it from vanishing.

## What this says about real silicon

The inputs are rough values for heavily doped n-type silicon at 300 K. The Fermi energy, 0.074 eV for parabolic bands at zero temperature, is about three times \(k_BT=0.026\) eV, so the electrons are moderately degenerate. The Drude model takes the scattering rate to be independent of frequency, which is an approximation, and its value is itself uncertain. Halving the rate, with all else fixed, changes \(R\) by up to 0.11 and \(T\) by up to 0.19. Empirical drift mobilities at this doping are lower than the value assumed, roughly 60 to 75 cm²/Vs, which means a higher rate; at about 60 cm²/Vs \(R\) changes by up to 0.10 and \(T\) by up to 0.12. Band nonparabolicity, with a rough coefficient of 0.5/eV, makes the mass 7% heavier at zero temperature and changes \(R\) by up to 0.07; averaging over the thermal distribution at 300 K raises these figures to about 10% and 0.10. Raising \(\varepsilon_\infty\) by 0.2, a rough allowance for background dispersion, changes \(R\) by up to 0.03. A surface band bending of 0.5 V depletes 2.5 nm at each face and changes it by up to 0.01. The nonlocal length \(v_F/\omega\), about 1 nm at the plasma edge, is small beside the thickness. Absorption between conduction bands is omitted and has not been sized, and a device layer on oxide or a substrate needs those layers added.

These shifts far exceed the grid error of \(5\times10^{-5}\). Agreement with the transfer matrix therefore verifies the solution of the Drude model, not the model's description of silicon. For this slab and energy range, 10 nm cells already bring the grid error in \(R\) and \(T\) below \(10^{-3}\); finer cells would not reduce the uncertainty in the material. Further values are in the numerical output.

## Values computed for the example and the checks

```
inputs: N = 1.0e+20 cm^-3, mobility = 100 cm2/Vs
inputs: eps_inf = 11.7, thickness = 500 nm, T = 300 K
inputs: masses l, t = 0.92, 0.19 m0; valleys = 6
optical mass = 0.2583 m0
hbar wp (unscreened) = 0.7306 eV
hbar wp/sqrt(eps_inf) = 0.2136 eV
hbar gamma = 0.0448 eV; 1/gamma = 14.69 fs
Re eps = 0 at 0.2088 eV
pulse: centre 0.30 eV, spectral amplitude sigma 0.08 eV, run 900 fs
stability test, bound dt = 1.1314 dz/c (eps 2, wp 1.5 c/dz):
  largest |z| at 0.999 bound = 1.000000
  smallest unstable |z| at 1.001 bound = 1.009781
  layered grid, 0.999 of local bound: |z| = 1.000000
slab dt limit at 20 nm = 0.2280 fs
dz(nm) dt(fs) steps  max|d amplitude|  max|d R or T|  gap to lattice
 20.0 0.06671  13490  3.703e-03  3.268e-03  3.6e-14
 10.0 0.03336  26981  9.248e-04  8.160e-04  1.1e-13
  5.0 0.01668  53962  2.312e-04  2.039e-04  5.2e-13
  2.5 0.00834 107925  5.778e-05  5.098e-05  2.1e-12
observed orders: 2.001 2.000 2.000
R or T error if d = (N-1) dz, finest grid = 1.298e-02
pulse energy lost, finest grid = 0.22258436
Joule sum, finest grid         = 0.22258436
largest late field / pulse peak = 8.9e-14
E(eV)  Re eps   Im eps   R fdtd   R exact  T fdtd   T exact  A exact
0.10   -32.749  19.920  0.79650  0.79650  0.01653  0.01653  0.18696
0.15   -10.079   6.507  0.63441  0.63441  0.06642  0.06642  0.29917
0.20    -1.006   2.847  0.23205  0.23205  0.27202  0.27202  0.49593
0.25     3.426   1.483  0.22187  0.22187  0.44038  0.44038  0.33775
0.30     5.899   0.867  0.41518  0.41518  0.42478  0.42478  0.16004
0.40     8.405   0.369  0.05689  0.05690  0.78128  0.78128  0.16182
0.50     9.582   0.190  0.45364  0.45358  0.47526  0.47531  0.07110
lowest R on the energy list = 0.00471 at 0.42 eV
Fermi energy (T=0, parabolic) = 0.0740 eV; kT = 0.0259 eV
nonparabolic mass factor (alpha 0.5/eV) = 1.0715
depletion width at 0.5 V = 2.54 nm
nonlocal length v_F/w at screened plasma edge = 0.98 nm
largest changes over the spectrum (R, T):
  heavier mass (nonparabolic): 0.0709, 0.0474
  scattering rate halved: 0.1138, 0.1884
  depleted skin on both faces: 0.0113, 0.0097
  background eps raised by 0.2: 0.0329, 0.0282
```
